\section*{Principal strains from three in-plane normal strains}

\paragraph{The statement.}
Angles $\varphi$ run counterclockwise from the $x$ axis, extension is positive, and $\varepsilon_{xy}$ is the tensor shear strain, half the engineering shear $\gamma_{xy}$. To first order in the displacement gradient, a line at angle $\varphi$ in a uniformly strained plane has the normal strain
\begin{equation}
\varepsilon(\varphi)=\frac{\varepsilon_{xx}+\varepsilon_{yy}}{2}+\frac{\varepsilon_{xx}-\varepsilon_{yy}}{2}\cos 2\varphi+\varepsilon_{xy}\sin 2\varphi .
\label{eq:field}
\end{equation}
Let $a$, $b$, $c$ be the normal strains at $\varphi=0$, $\pi/4$, $\pi/2$. The principal strains $\varepsilon_1\ge\varepsilon_2$ in the plane are
\begin{equation}
\varepsilon_{1,2}=\frac{a+c}{2}\pm R,\qquad R=\sqrt{\frac{(a-b)^2+(b-c)^2}{2}},
\label{eq:principal}
\end{equation}
and for $a\neq c$ the principal axes satisfy
\begin{equation}
\tan 2\varphi_p=\frac{2b-a-c}{a-c}.
\label{eq:tan}
\end{equation}
The largest engineering shear in the plane is $\varepsilon_1-\varepsilon_2=2R$.

\paragraph{The smallest model: three marks.}
Three marks are printed on a flat patch of a silicon pressure-sensor membrane, at $O=(0,0)$, $P=(L,0)$ and $S=(L,L)$. The sides $OP$, $OS$ and $PS$ lie at $0$, $\pi/4$ and $\pi/2$, so they are the three gauges. The patch deforms uniformly and in its own plane. Take $L=$ 0.2 mm and the displacements
\begin{equation}
u_O=(0,0),\qquad u_P=qL\,(1,0),\qquad u_S=qL\,(9,7),
\label{eq:marks}
\end{equation}
with $q=$ 0.01 \%. These values define the example.

The first-order elongation of a side is the relative displacement of its ends, projected on the undeformed side. It is $qL$ for $OP$, $7qL$ for $PS$, and $(9+7)qL/\sqrt2=8\sqrt2\,qL$ for $OS$. In lengths these are 20.0 nm, 140 nm and 226 nm. Division by the side lengths $L$, $L$ and $\sqrt2L$ gives
\begin{equation}
a=q,\qquad b=8q,\qquad c=7q .
\label{eq:readings}
\end{equation}

\paragraph{Comment on ``three normal strains''. Why three, and why these three?}
In the plane, $N$ marks have $2N$ displacement components. Two translations and one small rotation change no distance to first order, which leaves $2N-3$ components. Two marks therefore supply one strain and three marks supply three, as many as the unknowns $\varepsilon_{xx}$, $\varepsilon_{yy}$, $\varepsilon_{xy}$. The three directions must also give independent equations. Equation \eqref{eq:field} turns the readings into
\begin{equation}
\begin{pmatrix}a\\ b\\ c\end{pmatrix}=
\begin{pmatrix}1&0&0\\ \tfrac12&\tfrac12&1\\ 0&1&0\end{pmatrix}
\begin{pmatrix}\varepsilon_{xx}\\ \varepsilon_{yy}\\ \varepsilon_{xy}\end{pmatrix}.
\label{eq:linear}
\end{equation}
The determinant is $-1$, so the solution is unique:
\begin{equation}
\varepsilon_{xx}=a,\qquad \varepsilon_{yy}=c,\qquad \varepsilon_{xy}=b-\frac{a+c}{2}.
\label{eq:inverse}
\end{equation}
For the marks, $\varepsilon_{xy}=4q$ and $\gamma_{xy}=8q$. Putting $\gamma_{xy}$ in the place of $\varepsilon_{xy}$ in \eqref{eq:field} would double the shear term.

\paragraph{Comment on ``strain''. Where did the rotation go?}
The displacement gradient $H$ maps an undeformed side to the relative displacement of its ends. Its columns follow from $OP$ and $PS$:
\begin{equation}
H=q\begin{pmatrix}1&8\\0&7\end{pmatrix},\qquad
\varepsilon=\frac{H+H^{T}}{2}=q\begin{pmatrix}1&4\\4&7\end{pmatrix}.
\label{eq:matrix}
\end{equation}
For a unit vector $n=(\cos\varphi,\sin\varphi)$ the first-order normal strain is $n\cdot Hn$. The antisymmetric part of $H$, a small rotation, contributes zero to this product, so $n\cdot Hn=n\cdot\varepsilon n$. Writing out $n\cdot\varepsilon n$ with the double-angle formulas gives \eqref{eq:field}. The eigenvalues of $H$ itself are $q$ and $7q$, and they are not the principal strains. The symmetric part has to be taken first.

\paragraph{Comment on the square root. Where do the differences come from?}
Set $m=(a+c)/2$, $d=(a-c)/2$ and $s=b-m=\varepsilon_{xy}$. The eigenvalues of the symmetric matrix with diagonal $a,c$ and off-diagonal $s$ are $m\pm\sqrt{d^2+s^2}$. Since $a-b=d-s$ and $b-c=d+s$,
\begin{equation}
(a-b)^2+(b-c)^2=2\,(d^2+s^2),
\label{eq:squares}
\end{equation}
because the cross terms cancel. Hence $R=\sqrt{d^2+s^2}$, which is \eqref{eq:principal}, and the factor $\tfrac12$ belongs under the root.

For the marks, $m=4q$, $d=-3q$ and $s=4q$, so $R=5q$ and
\begin{equation}
\varepsilon_1=9q,\qquad \varepsilon_2=-q .
\label{eq:values}
\end{equation}
In numbers, $\varepsilon_1$ is 0.0900 \% and $\varepsilon_2$ is −0.0100 \%. All three sides lengthen, and yet there is a direction in which the membrane shortens. Three positive readings do not exclude compression.

The matrix in \eqref{eq:matrix} confirms this by direct multiplication:
\begin{equation}
\varepsilon\begin{pmatrix}1\\2\end{pmatrix}=9q\begin{pmatrix}1\\2\end{pmatrix},\qquad
\varepsilon\begin{pmatrix}2\\-1\end{pmatrix}=-q\begin{pmatrix}2\\-1\end{pmatrix}.
\label{eq:vectors}
\end{equation}

\paragraph{Comment on ``principal''. Why are the eigenvalues also the extreme readings?}
For $R>0$, choose $\varphi_p$ so that
\begin{equation}
\cos2\varphi_p=\frac{a-c}{2R},\qquad \sin2\varphi_p=\frac{2b-a-c}{2R}.
\label{eq:cossin}
\end{equation}
This is possible because the squares of the right-hand sides add to 1. Equation \eqref{eq:field} then becomes
\begin{equation}
\varepsilon(\varphi)=\frac{a+c}{2}+R\cos(2\varphi-2\varphi_p).
\label{eq:cosine}
\end{equation}
The maximum is $\varepsilon_1$ at $\varphi_p$, and the minimum is $\varepsilon_2$ at $\varphi_p+\pi/2$. If $R=0$, every direction has the same strain and no axis is singled out.

\paragraph{Comment on the tangent. Which axis has been found?}
Equation \eqref{eq:tan} is the quotient of the two equations \eqref{eq:cossin}, and the quotient loses their separate signs. It holds equally for $\varphi_p$ and for $\varphi_p+\pi/2$. For the marks it reads $\tan2\varphi_p=-4/3$. The principal value of the arctangent, halved, gives −26.6$^\circ$. That is the direction $(2,-1)$, the axis of $\varepsilon_2$.

The half-angle formula $\tan\varphi_p=\sin2\varphi_p/(1+\cos2\varphi_p)$ keeps the signs:
\begin{equation}
\tan\varphi_p=\frac{2b-a-c}{2R+a-c}.
\label{eq:half}
\end{equation}
It gives the axis of $\varepsilon_1$ whenever the denominator is not zero. For $R>0$ the denominator vanishes when $2b=a+c$ and $a<c$, and the axis of $\varepsilon_1$ is then the $y$ axis. The marks give $\tan\varphi_p=8/(10-6)=2$, so $\varphi_p$ is 63.4$^\circ$, the direction $(1,2)$ of \eqref{eq:vectors}.

\paragraph{Comment on the middle gauge. What if it points the other way?}
Equation \eqref{eq:field} gives $\varepsilon(3\pi/4)=a+c-b$. Entering this reading as $b$ changes the sign of $s$ and leaves $d$, $m$ and $R$ as they were. The principal strains come out right, while the axis is mirrored in the $x$ axis. For the marks the reading at $3\pi/4$ is $q+7q-8q=0$. With $0$ in place of $8q$, equation \eqref{eq:principal} still returns $9q$ and $-q$, but \eqref{eq:half} returns $\tan\varphi_p=-2$. Correct principal strains are thus no check on the orientation of the middle gauge.

\paragraph{Comment on offsets. What does a common error do?}
Suppose the same amount $\delta$ is added to all three readings. The differences $a-b$, $b-c$ and $a-c$ do not change, and neither does $2b-a-c$. Both principal strains therefore shift by $\delta$, while $R$, the axes and the largest in-plane shear stay fixed. An equal extension in all in-plane directions acts in the same way.

\paragraph{Comment on ``maximum in-plane engineering shear''. Between which lines?}
Let $t=(-\sin\varphi,\cos\varphi)$ be $n$ turned by $+\pi/2$. The engineering shear of this pair, the decrease of the right angle between them, is
\begin{equation}
\gamma(\varphi)=2\,n\cdot\varepsilon t=\frac{d\varepsilon}{d\varphi}=2R\sin(2\varphi_p-2\varphi).
\label{eq:shear}
\end{equation}
It vanishes on the principal axes because the normal strain is stationary there. Its maximum $2R=\varepsilon_1-\varepsilon_2$ occurs at $\varphi=\varphi_p-\pi/4$, so the two lines lie symmetrically on either side of the axis of $\varepsilon_1$. For the marks the maximum is $10q$, or 0.100 \%, and the first line lies at 18.4$^\circ$.

The words ``in-plane'' matter. Let the surface normal be a principal direction with strain $\varepsilon_3$. The largest shear over all pairs of perpendicular lines is the largest principal strain minus the smallest. It exceeds $\varepsilon_1-\varepsilon_2$ exactly when $\varepsilon_3$ lies outside the interval from $\varepsilon_2$ to $\varepsilon_1$. The three in-plane readings alone do not determine $\varepsilon_3$.

\paragraph{Comment on ``first order''. Can the restriction be lifted?}
It can, if squared lengths are used. Let a uniform deformation map each undeformed side $X$ to $FX$. A side of initial length $\ell_0$ and direction $n$ acquires the length $\ell$ with
\begin{equation}
g(\varphi)=\frac{\ell^2-\ell_0^2}{2\ell_0^2}=n\cdot En,\qquad E=\frac{F^TF-I}{2}.
\label{eq:green}
\end{equation}
No term has been dropped, and $E$ is symmetric. The algebra from \eqref{eq:linear} to \eqref{eq:half} therefore holds for $g$ at any size of strain, with angles measured in the undeformed plane. A relative length change $e=\ell/\ell_0-1$ enters as $g=e+e^2/2$. The principal values $g_{1,2}$ return the extreme length changes
\begin{equation}
e_{1,2}=\sqrt{1+2g_{1,2}}-1 .
\label{eq:stretch}
\end{equation}

Consider a model sheet whose three sides have the relative length changes $Q$, $8Q$ and $7Q$ at $0$, $\pi/4$ and $\pi/2$, with an assumed $Q=$ 1 \%. The comparison is as follows.

\begin{center}
\begin{tabular}{lcc}
 & first-order rule & squared lengths \\
\hline
largest length change (\%) & 9.00 & 8.95 \\
smallest length change (\%) & −1.00 & −1.11 \\
axis of the largest ($^\circ$) & 63.4 & 63.3 \\
\end{tabular}
\end{center}

Here the first-order rule overstates the extension and understates the compression. If the membrane readings $q$, $8q$ and $7q$ are taken as relative length changes in the same sense, the squared-length route moves neither principal value by as much as a hundredth of $q$.

\paragraph{Model and general statement side by side.}
The general formulas take $a=q$, $b=8q$, $c=7q$ and return $4q\pm5q$, an axis with $\tan\varphi_p=2$, and a largest in-plane shear of $10q$. The model, solved from the displacements of its marks, has the eigenvalues $9q$ and $-q$ with eigenvectors $(1,2)$ and $(2,-1)$. The two agree term by term. The premises are a uniform in-plane deformation, gauges at $0$, $\pi/4$ and $\pi/2$, and strains taken to first order or, through \eqref{eq:green}, from squared lengths. No elastic constant enters, so the result is the same for every material that meets these premises.